# Exponential screening of a normal dipole between grounded plates: test program

```python
# Result under test: a normal point dipole p at height z0 between grounded
# plates z=0 and z=t, in a medium of permittivity eps, has the potential
#   phi = p/(eps t^2) sum_n n sin(n pi z/t) cos(n pi z0/t) K0(n pi r/t),
# whose tail is r^(-1/2) exp(-pi r/t), unless z0=t/2 (then exp(-2 pi r/t)).
# r: lateral distance, K0: modified Bessel function. Lengths are in nm.
# The independent road is the sum over image dipoles; imperfect plates are
# treated by diagonalizing the vertical problem on a grid.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k0

pi = np.pi
t, z_dip, z_obs = 3.0, 1.0, 1.5
eps_film, eps_ox, eps_si = 20.0, 3.9, 11.7
t_ox = 0.8
p = 0.1                      # e nm
length = 0.2                 # nm, finite dipole
temperature = 300.0          # K
carriers = 1e19              # cm^-3
e_over_eps0 = const.e / const.epsilon_0 * 1e9      # V nm
to_uV = 1e6


def image_sum(r, z, z0, m_max=2000):
    """4 pi eps phi / p in nm^-2; far images added as an integral."""
    m = np.arange(-m_max, m_max + 1)
    total = 0.0
    for a in (z - z0, z + z0):
        w = a - 2 * m * t
        total += np.sum(w / (r * r + w * w) ** 1.5)
        far = (2 * m_max + 1) * t
        total += (1 / np.hypot(r, a + far) - 1 / np.hypot(r, a - far)) / (2 * t)
    return total


def mode_term(n, r, z, z0):
    """One term of the series, in the same scale as image_sum."""
    shape = np.sin(n * pi * z / t) * np.cos(n * pi * z0 / t)
    return 4 * pi / t**2 * n * shape * k0(n * pi * r / t)


# Image dipoles leave both plates at zero potential.
for r in (0.5, 3.0, 8.0):
    assert abs(image_sum(r, 0.0, z_dip)) < 1e-11
    assert abs(image_sum(r, t, z_dip)) < 1e-11

# Full series against images, and the bound on all terms beyond the first.
n_all = np.arange(1, 201)
series_error = 0.0
for r in (0.6, 1.3, 4.0, 9.0):
    for z, z0 in ((1.5, 1.0), (0.7, 0.4), (2.2, 1.9)):
        exact = image_sum(r, z, z0)
        series = np.sum(mode_term(n_all, r, z, z0))
        series_error = max(series_error, abs(series / exact - 1))
        x = pi * r / t
        y = np.exp(-x)
        shape = abs(np.sin(pi * z / t) * np.cos(pi * z0 / t))
        bound = ((1 - y) ** -2 - 1) / (shape * (1 - 1 / (8 * x)))
        rest = abs(exact / mode_term(1, r, z, z0) - 1)
        assert rest <= bound + 1e-7      # rounding of the image sum
assert series_error < 1e-6

# Integral form of K0 and its two-sided bound.
for x in (0.5, 2.0, 10.0):
    scaled = quad(lambda s: np.exp(-x * (np.cosh(s) - 1)), 0, 10,
                  epsabs=1e-12, limit=200)[0]
    top = np.sqrt(pi / (2 * x))
    assert abs(scaled * np.exp(-x) / k0(x) - 1) < 1e-8
    assert top * (1 - 1 / (8 * x)) < scaled < top

# Decay rate read off the images after removing the factor r^(-1/2).
def decay_rate(z, z0, r1, r2):
    f1 = abs(image_sum(r1, z, z0)) * np.sqrt(r1)
    f2 = abs(image_sum(r2, z, z0)) * np.sqrt(r2)
    return np.log(f1 / f2) / (r2 - r1)

rate = decay_rate(z_obs, z_dip, 6.0, 9.0)
rate_mid = decay_rate(0.7, t / 2, 4.0, 6.0)
assert abs(rate * t / pi - 1) < 0.005
assert abs(rate_mid * t / (2 * pi) - 1) < 0.005
mid_ratio = image_sum(6.0, 0.7, t / 2) / mode_term(2, 6.0, 0.7, t / 2)
assert abs(mid_ratio - 1) < 1e-4

# Lateral integral of the potential, in units of p/eps.
def lateral_integral(z):
    f = lambda r: 0.5 * r * image_sum(r, z, z_dip)
    return sum(quad(f, a, b, epsabs=1e-9, limit=100)[0]
               for a, b in ((0, 1), (1, 5), (5, 30)))

area_above, area_below = lateral_integral(z_obs), lateral_integral(0.4)
assert abs(area_above - (1 - z_obs / t)) < 1e-6
assert abs(area_below + 0.4 / t) < 1e-6

# Finite dipole: two opposite charges, each with its own images.
def charge_sum(r, z, zq):
    m = np.arange(-50000, 50001)
    return np.sum(1 / np.hypot(r, z - zq - 2 * m * t)
                  - 1 / np.hypot(r, z + zq - 2 * m * t))

pair = (charge_sum(9.0, z_obs, z_dip + length / 2)
        - charge_sum(9.0, z_obs, z_dip - length / 2)) / length
finite_factor = pair / image_sum(9.0, z_obs, z_dip)
arg = pi * length / (2 * t)
assert abs(finite_factor - np.sin(arg) / arg) < 1e-4


# Imperfect plates: vertical modes of a layered stack, top metal grounded.
def stack_modes(eps_lower, silicon, kappa):
    edges = np.linspace(0, t, 121)
    eps = np.where(edges[1:] <= t_ox + 1e-9, eps_lower, eps_film)
    screen = np.zeros(120)
    if silicon:
        steps = np.minimum(0.025 * 1.04 ** np.arange(600), 0.5)
        edges = np.concatenate((-np.cumsum(steps)[::-1], edges))
        eps = np.concatenate((np.full(600, eps_si), eps))
        screen = np.concatenate((np.full(600, eps_si * kappa**2), screen))
    h = np.diff(edges)
    mass = ((eps * h)[:-1] + (eps * h)[1:]) / 2
    link = eps / h
    diag = link[:-1] + link[1:] + ((screen * h)[:-1] + (screen * h)[1:]) / 2
    root = np.sqrt(mass)
    k_sq, vec = eigh_tridiagonal(diag / mass,
                                 -link[1:-1] / (root[:-1] * root[1:]))
    u = vec / root[:, None]
    inner = edges[1:-1]
    i_obs = np.argmin(abs(inner - z_obs))
    i_dip = np.argmin(abs(inner - z_dip))
    slope = (u[i_dip + 1] - u[i_dip - 1]) / (inner[i_dip + 1]
                                             - inner[i_dip - 1])
    return np.sqrt(k_sq), u[i_obs] * slope


def stack_potential(modes, r):
    k, amplitude = modes
    return e_over_eps0 * p / (2 * pi) * np.sum(amplitude * k0(k * r))


def ideal_potential(r):
    return e_over_eps0 * p / (4 * pi * eps_film) * image_sum(r, z_obs, z_dip)


debye = 1e9 * np.sqrt(eps_si * const.epsilon_0 * const.k * temperature
                      / (const.e**2 * carriers * 1e6))
kappa = 1 / debye
uniform = stack_modes(eps_film, False, 0.0)
oxide = stack_modes(eps_ox, False, 0.0)
screened = stack_modes(eps_film, True, kappa)
both = stack_modes(eps_ox, True, kappa)
depleted = stack_modes(eps_film, True, 0.0)

# The grid solver reproduces the ideal plates.
for r in (3.0, 6.0, 9.0):
    assert abs(stack_potential(uniform, r) / ideal_potential(r) - 1) < 2e-3

# Lowest modes against the matching conditions at the interfaces.
t_hk = t - t_ox
k_oxide = brentq(lambda k: eps_ox / np.tan(k * t_ox)
                 + eps_film / np.tan(k * t_hk),
                 pi / (2 * t_hk), 0.999 * pi / t_hk)
k_screened = brentq(lambda k: eps_film * k / np.tan(k * t)
                    + eps_si * np.sqrt(kappa**2 - k**2),
                    pi / (2 * t), kappa * (1 - 1e-12))
assert abs(oxide[0][0] / k_oxide - 1) < 1e-3
assert abs(screened[0][0] / k_screened - 1) < 1e-3
assert both[0][0] < kappa

# Silicon without carriers, grounded about 274 nm down on this grid: r^-3 law
# with a definite coefficient, for r well above t and well below that depth.
far_law = (-e_over_eps0 * p * eps_si * (t - z_obs)
           / (eps_film**2 * 2 * pi * 60.0**3))
far_value = stack_potential(depleted, 60.0)
power = np.log(stack_potential(depleted, 30.0) / far_value) / np.log(2)
assert abs(far_value / far_law - 1) < 0.03
assert abs(power - 3) < 0.1

# Worked example.
scale = e_over_eps0 * p / (eps_film * t**2)
shape = np.sin(pi * z_obs / t) * np.cos(pi * z_dip / t)
debye_unit = 1e-21 / const.c            # C m
print(f"film thickness t = {t:.1f} nm, relative permittivity {eps_film:.1f}")
print(f"dipole height z0 = {z_dip:.1f} nm, observer z = {z_obs:.1f} nm")
print(f"dipole moment = {p:.2f} e nm")
print(f"same moment = {p * const.e * 1e-9 / debye_unit:.2f} debye")
print(f"e/eps0 = {e_over_eps0:.4f} V nm")
print(f"scale p/(eps t^2) = {scale * to_uV:.1f} uV")
print(f"sin(pi z/t) cos(pi z0/t) = {shape:.4f}")
print(f"decay constant pi/t = {pi / t:.4f} 1/nm")
print(f"decay length t/pi = {t / pi:.4f} nm")
print(f"decay constant from images, 6 to 9 nm = {rate:.4f} 1/nm")
print(f"midplane dipole: from images, 4 to 6 nm = {rate_mid:.4f} 1/nm")
print(f"midplane dipole: 2 pi/t = {2 * pi / t:.4f} 1/nm")
print(f"largest relative gap series/images = {series_error:.1e}")
print("potential in uV: images | first K0 term | tail law | no plates")
for r in (1.0, 3.0, 6.0, 9.0):
    first = scale * shape * k0(pi * r / t)
    tail = scale * shape * np.sqrt(t / (2 * r)) * np.exp(-pi * r / t)
    gap = z_obs - z_dip
    bare = (e_over_eps0 * p * gap
            / (4 * pi * eps_film * (r * r + gap * gap) ** 1.5))
    row = [v * to_uV for v in (ideal_potential(r), first, tail, bare)]
    print(f"r = {r:.0f} nm: " + " | ".join(f"{v:.4g}" for v in row))
print(f"lateral integral at z=1.5 nm = {area_above:.4f} p/eps")
print(f"lateral integral at z=0.4 nm = {area_below:.4f} p/eps")
print("Neglected effects")
print(f"interlayer: {t_ox:.1f} nm, relative permittivity {eps_ox:.1f}")
print(f"silicon: relative permittivity {eps_si:.1f}")
print(f"carriers {carriers:.0e} cm^-3 at {temperature:.0f} K")
print(f"Debye length = {debye:.3f} nm, inverse = {kappa:.4f} 1/nm")
print(f"lowest k, interlayer = {oxide[0][0]:.4f} 1/nm")
print(f"lowest k, screening silicon = {screened[0][0]:.4f} 1/nm")
print(f"lowest k, both = {both[0][0]:.4f} 1/nm")
print(f"flat point, interlayer: z = {t - pi / (2 * k_oxide):.3f} nm")
print(f"flat point, silicon: z = {t - pi / (2 * k_screened):.3f} nm")
for name, modes in (("ideal plates on the grid", uniform),
                    ("interlayer", oxide), ("screening silicon", screened),
                    ("both", both), ("carrier-free silicon", depleted)):
    value = stack_potential(modes, 6.0) * to_uV
    print(f"potential at r = 6 nm, {name} = {value:.3f} uV")
print(f"carrier-free silicon: falls as r^-{power:.3f}, 30 to 60 nm")
print(f"carrier-free silicon at 60 nm = {far_value * to_uV:.5f} uV")
print(f"its r^-3 law at 60 nm = {far_law * to_uV:.5f} uV")
print(f"dipole of length {length:.1f} nm: tail factor = {finite_factor:.5f}")
print("no test failed")
```

Output:

```
film thickness t = 3.0 nm, relative permittivity 20.0
dipole height z0 = 1.0 nm, observer z = 1.5 nm
dipole moment = 0.10 e nm
same moment = 4.80 debye
e/eps0 = 18.0951 V nm
scale p/(eps t^2) = 10052.8 uV
sin(pi z/t) cos(pi z0/t) = 0.5000
decay constant pi/t = 1.0472 1/nm
decay length t/pi = 0.9549 nm
decay constant from images, 6 to 9 nm = 1.0452 1/nm
midplane dipole: from images, 4 to 6 nm = 2.0921 1/nm
midplane dipole: 2 pi/t = 2.0944 1/nm
largest relative gap series/images = 4.7e-11
potential in uV: images | first K0 term | tail law | no plates
r = 1 nm: 2927 | 1979 | 2160 | 2576
r = 3 nm: 149.3 | 148.3 | 153.6 | 128
r = 6 nm: 4.607 | 4.607 | 4.693 | 16.49
r = 9 nm: 0.1635 | 0.1635 | 0.1656 | 4.915
lateral integral at z=1.5 nm = 0.5000 p/eps
lateral integral at z=0.4 nm = -0.1333 p/eps
Neglected effects
interlayer: 0.8 nm, relative permittivity 3.9
silicon: relative permittivity 11.7
carriers 1e+19 cm^-3 at 300 K
Debye length = 1.293 nm, inverse = 0.7735 1/nm
lowest k, interlayer = 0.8257 1/nm
lowest k, screening silicon = 0.6461 1/nm
lowest k, both = 0.7326 1/nm
flat point, interlayer: z = 1.098 nm
flat point, silicon: z = 0.569 nm
potential at r = 6 nm, ideal plates on the grid = 4.608 uV
potential at r = 6 nm, interlayer = 2.715 uV
potential at r = 6 nm, screening silicon = -10.371 uV
potential at r = 6 nm, both = -2.518 uV
potential at r = 6 nm, carrier-free silicon = -60.113 uV
carrier-free silicon: falls as r^-3.046, 30 to 60 nm
carrier-free silicon at 60 nm = -0.05867 uV
its r^-3 law at 60 nm = -0.05850 uV
dipole of length 0.2 nm: tail factor = 0.99817
no test failed
```
